# Charge current pumped by a precessing ferromagnet from its electric-field torkance: test program

```python
"""
Result under test: if an electric field E exerts the torque per area
T = t(m) E on a magnetic film (T has the sign of M x B), then a moving
magnetization direction m drives the sheet current
    K = t(-m)^T (m x dm/dt)        at E = 0.
Symbols: t torkance (C/m), m unit vector, K sheet current (A/m),
gamma > 0 gyromagnetic ratio, alpha damping, G sheet conductance,
omega = m x dm/dt angular velocity of m, odd/even = parity of t in m.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

# ---------- A. Electrons on a lattice, propagated in time -------------
# Units: hbar = e = hopping = lattice constant = 1.
# H = eps(k) + h(k, m).sigma ; density matrix = n + s.sigma ;
# relaxation at rate RELAX towards the equilibrium of the present H.
RASHBA, DRESSEL, TILT, EXCH = 0.4, 0.2, 0.15, 1.0
MU, KT, RELAX = -1.0, 0.4, 0.7
N_K, T_END, N_STEP = 24, 30.0, 300
grid = 2 * np.pi * np.arange(N_K) / N_K
KX, KY = np.meshgrid(grid, grid, indexing="ij")


def rotate(vector, rotation):
    angle = np.linalg.norm(rotation)
    if angle == 0:
        return vector.copy()
    axis = rotation / angle
    return (vector * np.cos(angle) + np.cross(axis, vector) * np.sin(angle)
            + axis * (axis @ vector) * (1 - np.cos(angle)))


def surroundings(time, m_final, field, omega):
    """Spin field and equilibrium state for the moving k and m."""
    kx = KX - field[0] * (time - T_END)
    ky = KY - field[1] * (time - T_END)
    m = rotate(m_final, omega * (time - T_END))
    sx, sy = np.sin(kx), np.sin(ky)
    h = np.array([RASHBA * sy + DRESSEL * sx + EXCH * m[0],
                  -RASHBA * sx - DRESSEL * sy + EXCH * m[1],
                  TILT * sx + EXCH * m[2]])
    eps = -2 * (np.cos(kx) + np.cos(ky))
    size = np.sqrt((h**2).sum(axis=0))
    upper = 1 / (1 + np.exp((eps + size - MU) / KT))
    lower = 1 / (1 + np.exp((eps - size - MU) / KT))
    equilibrium = np.empty((4, N_K, N_K))
    equilibrium[0] = (upper + lower) / 2
    equilibrium[1:] = (upper - lower) / 2 * h / size
    return h, equilibrium


def state_rate(state, around):
    h, equilibrium = around
    s = state[1:]
    rate = -RELAX * (state - equilibrium)
    rate[1:] += 2 * (h[[1, 2, 0]] * s[[2, 0, 1]]
                     - h[[2, 0, 1]] * s[[1, 2, 0]])
    return rate


def propagate(m_final, field, omega):
    """Return sheet current and <dH/dm> when m reaches m_final."""
    dt = T_END / N_STEP
    start = surroundings(0.0, m_final, field, omega)
    state = start[1].copy()
    for step in range(N_STEP):
        middle = surroundings((step + 0.5) * dt, m_final, field, omega)
        end = surroundings((step + 1) * dt, m_final, field, omega)
        r1 = state_rate(state, start)
        r2 = state_rate(state + dt / 2 * r1, middle)
        r3 = state_rate(state + dt / 2 * r2, middle)
        r4 = state_rate(state + dt * r3, end)
        state = state + dt / 6 * (r1 + 2 * r2 + 2 * r3 + r4)
        start = end
    n, s = state[0], state[1:]
    cx, cy = np.cos(KX), np.cos(KY)
    vx = 2 * np.sin(KX) * n + cx * (DRESSEL * s[0] - RASHBA * s[1]
                                    + TILT * s[2])
    vy = 2 * np.sin(KY) * n + cy * (RASHBA * s[0] - DRESSEL * s[1])
    current = -2 * np.array([vx.mean(), vy.mean()])
    gradient = 2 * EXCH * s.mean(axis=(1, 2))
    return current, gradient


def linear_response(m, field, omega):
    """Part odd in the driving: removes equilibrium and second order."""
    plus = propagate(m, field, omega)
    minus = propagate(m, -field, -omega)
    return (plus[0] - minus[0]) / 2, (plus[1] - minus[1]) / 2


SMALL = 1e-3
no_field, no_turn = np.zeros(2), np.zeros(3)


def lattice_torkance(m):
    columns = []
    for field in np.eye(2) * SMALL:
        gradient = linear_response(m, field, no_turn)[1]
        columns.append(-np.cross(m, gradient) / SMALL)
    return np.array(columns).T


m_test = np.array([0.5, 0.3, 0.8])
m_test /= np.linalg.norm(m_test)
tangent1 = np.cross(m_test, [1.0, 0.0, 0.0])
tangent1 /= np.linalg.norm(tangent1)
tangents = np.array([tangent1, np.cross(m_test, tangent1)])
t_plus, t_minus = lattice_torkance(m_test), lattice_torkance(-m_test)
t_odd_lat, t_even_lat = (t_plus - t_minus) / 2, (t_plus + t_minus) / 2
pumped = np.array([linear_response(m_test, no_field, SMALL * w)[0] / SMALL
                   for w in tangents]).T
predicted = t_minus.T @ tangents.T
unreversed = t_plus.T @ tangents.T
scale = np.linalg.norm(pumped)
error_rule = np.linalg.norm(pumped - predicted) / scale
error_unreversed = np.linalg.norm(pumped - unreversed) / scale
assert error_rule < 1e-4
assert error_unreversed > 0.05
assert np.linalg.norm(t_even_lat) > 0.02 * np.linalg.norm(t_plus)


def lattice_heat(field, omega):
    current, gradient = linear_response(m_test, field, omega)
    return current @ field + gradient @ np.cross(omega, m_test)


field_test = SMALL * np.array([0.8, -0.6])
omega_test = SMALL * (0.6 * tangents[0] + 0.8 * tangents[1])
heat_both = lattice_heat(field_test, omega_test)
heat_cross = (heat_both - lattice_heat(field_test, no_turn)
              - lattice_heat(no_field, omega_test))
heat_formula = -2 * field_test @ t_odd_lat.T @ omega_test
assert heat_both > 0
assert abs(heat_cross - heat_formula) < 1e-3 * heat_both

# ---------- B. Equation of motion with general torkance ---------------
rng = np.random.default_rng(4)
odd_seed = rng.normal(size=(3, 2))
even_seed = rng.normal(size=(3, 2, 3))
GYRO, MOMENT, DAMP, COND = 1.7, 0.8, 0.3, 2.0


def cross_matrix(v):
    return np.array([[0, -v[2], v[1]], [v[2], 0, -v[0]], [-v[1], v[0], 0]])


def general_torkance(m, odd_scale=1.0):
    return cross_matrix(m) @ (odd_scale * odd_seed + even_seed @ m)


def m_rate(m, b, field, odd_scale=1.0):
    drive = (-GYRO * np.cross(m, b)
             - GYRO / MOMENT * general_torkance(m, odd_scale) @ field)
    return np.linalg.solve(np.eye(3) - DAMP * cross_matrix(m), drive)


reversed_response = np.array([m_rate(-m_test, np.zeros(3), f)
                              for f in np.eye(2)]).T
b_test = rng.normal(size=3)
onsager_current = -reversed_response.T @ (MOMENT * b_test)
omega_b = np.cross(m_test, m_rate(m_test, b_test, no_field))
formula_current = general_torkance(-m_test).T @ omega_b
error_motion = np.linalg.norm(onsager_current - formula_current)
assert error_motion < 1e-12 * (1 + np.linalg.norm(formula_current))


def least_heat(fraction):
    """Lowest eigenvalue of the heat form; odd part set to the fraction
    of the proposed bound."""
    limit = np.sqrt(COND * DAMP * MOMENT / GYRO)
    largest = np.linalg.svd(cross_matrix(m_test) @ odd_seed)[1][0]
    odd_scale = fraction * limit / largest
    columns = []
    for force in np.eye(4):
        field = force[:2]
        b = force[2:] @ tangents / MOMENT
        rate = m_rate(m_test, b, field, odd_scale)
        current = COND * field + general_torkance(
            -m_test, odd_scale).T @ np.cross(m_test, rate)
        columns.append(np.concatenate([current, tangents @ rate]))
    response = np.array(columns).T
    return np.linalg.eigvalsh((response + response.T) / 2)[0]


heat_below, heat_above = least_heat(0.99), least_heat(1.01)
assert heat_below > 0 > heat_above

# ---------- C. Pt/CoFeB film, rough typical parameters ----------------
gamma = const.physical_constants["electron gyromag. ratio"][0]
d_pt, d_fm = 5e-9, 2e-9               # m
sigma_pt, sigma_fm = 2.5e6, 0.6e6     # S/m
xi_even, xi_odd = 0.10, 0.05          # torque efficiencies
m_sat, b_demag, b_ext = 1.0e6, 0.8, 0.1   # A/m, T, T
alpha, theta_in = 0.02, np.radians(1.0)
bar_length, bar_width, temperature = 1e-3, 10e-6, 300.0

spin_unit = const.hbar / (2 * const.e)
tau_even = spin_unit * xi_even * sigma_pt
tau_odd = spin_unit * xi_odd * sigma_pt
conductance = sigma_pt * d_pt + sigma_fm * d_fm
moment_area = m_sat * d_fm
omega_res = gamma * np.sqrt(b_ext * (b_ext + b_demag))
theta_out = theta_in * np.sqrt(b_ext / (b_ext + b_demag))
k_dc = tau_even * omega_res * theta_in * theta_out
k_ac = omega_res * np.hypot(tau_odd * theta_in, tau_even * theta_out)
e_open = k_dc / conductance
z_axis = np.array([0.0, 0.0, 1.0])


def film_torkance(m, odd, even):
    columns = []
    for field in np.eye(3)[:2]:
        u = np.cross(z_axis, field)
        columns.append(odd * np.cross(m, u)
                       + even * np.cross(m, np.cross(m, u)))
    return np.array(columns).T


def orbit_rate(phase, m):
    b = np.array([b_ext, 0.0, -b_demag * m[2]])
    return -gamma / omega_res * np.cross(m, b)


def rising(phase, m):
    return m[2]


rising.direction = 1
orbit = solve_ivp(orbit_rate, (0, 8), [np.cos(theta_in), np.sin(theta_in), 0],
                  method="DOP853", rtol=1e-11, atol=1e-13, events=rising,
                  dense_output=True)
period = [p for p in orbit.t_events[0] if p > 1][0]
odd_part, even_part, closed_form, speed2, out_angle = [], [], [], [], []
for phase in period * np.arange(400) / 400:
    m = orbit.sol(phase)
    rate = omega_res * orbit_rate(phase, m)
    turn = np.cross(m, rate)
    odd_part.append(film_torkance(-m, tau_odd, 0).T @ turn)
    even_part.append(film_torkance(-m, 0, tau_even).T @ turn)
    closed_form.append((tau_odd * np.cross(z_axis, rate)
                        + tau_even * np.cross(z_axis, turn))[:2])
    speed2.append(rate @ rate)
    out_angle.append(np.arcsin(m[2]))
odd_part, even_part = np.array(odd_part), np.array(even_part)
total = odd_part + even_part
assert np.allclose(total, closed_form, rtol=1e-9, atol=1e-12 * k_ac)
k_dc_orbit = even_part[:, 1].mean()
k_dc_odd = np.abs(odd_part.mean(axis=0)).max()
k_ac_orbit = np.abs(total[:, 0]).max()
assert abs(k_dc_orbit / k_dc - 1) < 2e-3     # corrections of order angle^2
assert abs(k_ac_orbit / k_ac - 1) < 2e-3
assert abs(max(out_angle) / theta_out - 1) < 2e-3
assert k_dc_odd < 1e-5 * k_dc

tau_limit = np.sqrt(conductance * alpha * moment_area / gamma)
assert tau_odd < tau_limit
e_write = 1e11 / sigma_pt                    # 1e7 A/cm2 in the platinum
b_even_write = tau_even * e_write / moment_area

# Sizes of neglected effects (inputs rough)
relax_time = 1e-13                           # s, electron spin relaxation
tau_oersted = const.mu_0 * sigma_pt * d_pt / 2 * moment_area
back_damping = gamma * (tau_even**2 + tau_odd**2) / (moment_area * conductance)
mr_ratio, e_stray = 1e-3, 100.0              # film value; V/m
e_rectified = 0.5 * mr_ratio * theta_in * e_stray
absorbed = alpha * moment_area / gamma * np.mean(speed2)
kappa, nernst = 20.0, 1e-6                   # W/(m K), V/K
e_nernst = nernst * absorbed / kappa
volume = bar_length * bar_width * d_fm
thermal_angle = np.sqrt(const.k * temperature / (m_sat * volume * b_ext))

print("LATTICE MODEL (hbar = e = hopping = lattice constant = 1)")
print(f"norm of odd torkance: {np.linalg.norm(t_odd_lat):.5f}")
print(f"norm of even torkance: {np.linalg.norm(t_even_lat):.5f}")
print(f"relative error, rule with t(-m): {error_rule:.1e}")
print(f"relative error, rule with t(+m): {error_unreversed:.3f}")
print(f"heat cross term / total heat, run: {heat_cross/heat_both:.5f}")
print(f"heat cross term / total heat, formula: {heat_formula/heat_both:.5f}")
print("EQUATION OF MOTION, damping 0.3 (model units)")
print(f"Onsager current minus formula: {error_motion:.1e}")
print(f"lowest heat eigenvalue at 0.99 of bound: {heat_below:.2e}")
print(f"lowest heat eigenvalue at 1.01 of bound: {heat_above:.2e}")
print("Pt/CoFeB FILM, inputs (rough typical)")
print(f"thickness Pt, CoFeB: {d_pt*1e9:.0f}, {d_fm*1e9:.0f} nm")
print(f"conductivity Pt, CoFeB: {sigma_pt:.2e}, {sigma_fm:.2e} S/m")
print(f"efficiency even, odd: {xi_even:.2f}, {xi_odd:.2f}")
print(f"saturation magnetization: {m_sat:.1e} A/m")
print(f"applied, effective demagnetizing field: {b_ext*1e3:.0f}, "
      f"{b_demag*1e3:.0f} mT")
print(f"damping: {alpha:.3f}")
print(f"bar length, width: {bar_length*1e3:.0f} mm, {bar_width*1e6:.0f} um")
print("RESULTS")
print(f"gyromagnetic ratio: {gamma:.4e} rad/(s T)")
print(f"even torkance: {tau_even:.3e} C/m")
print(f"odd torkance: {tau_odd:.3e} C/m")
print(f"second-law limit of odd torkance: {tau_limit:.3e} C/m")
print(f"even-torque field at 1e7 A/cm2 in Pt: {b_even_write*1e3:.2f} mT")
print(f"sheet conductance: {conductance*1e3:.2f} mS")
print(f"resonance frequency: {omega_res/(2*np.pi)/1e9:.3f} GHz")
print(f"angular frequency: {omega_res:.4e} rad/s")
print(f"in-plane, out-of-plane angle: {np.degrees(theta_in):.3f}, "
      f"{np.degrees(theta_out):.4f} degree")
print(f"dc sheet current, formula: {k_dc:.4e} A/m")
print(f"dc sheet current, nonlinear orbit: {k_dc_orbit:.4e} A/m")
print(f"dc from odd part / dc from even part: {k_dc_odd/k_dc:.1e}")
print(f"ac sheet current amplitude, formula: {k_ac:.4e} A/m")
print(f"ac sheet current amplitude, orbit: {k_ac_orbit:.4e} A/m")
print(f"ac / dc ratio: {k_ac/k_dc:.1f}")
print(f"short-circuit dc current of bar: {k_dc*bar_width*1e9:.2f} nA")
print(f"open-circuit field: {e_open:.4e} V/m")
print(f"open-circuit voltage of bar: {e_open*bar_length*1e6:.2f} uV")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"frequency x relaxation time ({relax_time*1e12:.1f} ps): "
      f"{omega_res*relax_time:.1e}")
print(f"finite-angle change of dc current: {k_dc_orbit/k_dc-1:.1e}")
print(f"Oersted / odd torkance: {tau_oersted/tau_odd:.2f}")
print(f"back-action damping / damping: {back_damping/alpha:.1e}")
print(f"magnetoresistance ratio, stray rf field: {mr_ratio:.0e}, "
      f"{e_stray:.0f} V/m")
print(f"rectified / pumped dc field: {e_rectified/e_open:.3f}")
print(f"absorbed power: {absorbed:.1f} W/m2")
print(f"heat conductivity, Nernst coefficient: {kappa:.0f} W/(m K), "
      f"{nernst*1e6:.0f} uV/K")
print(f"Nernst / pumped dc field: {e_nernst/e_open:.1e}")
print(f"thermal angle of bar at {temperature:.0f} K: "
      f"{np.degrees(thermal_angle):.1e} degree")
print("success")
```

Output:

```
LATTICE MODEL (hbar = e = hopping = lattice constant = 1)
norm of odd torkance: 0.04284
norm of even torkance: 0.01401
relative error, rule with t(-m): 5.6e-07
relative error, rule with t(+m): 1.902
heat cross term / total heat, run: -0.04149
heat cross term / total heat, formula: -0.04149
EQUATION OF MOTION, damping 0.3 (model units)
Onsager current minus formula: 1.8e-15
lowest heat eigenvalue at 0.99 of bound: 1.35e-02
lowest heat eigenvalue at 1.01 of bound: -1.38e-02
Pt/CoFeB FILM, inputs (rough typical)
thickness Pt, CoFeB: 5, 2 nm
conductivity Pt, CoFeB: 2.50e+06, 6.00e+05 S/m
efficiency even, odd: 0.10, 0.05
saturation magnetization: 1.0e+06 A/m
applied, effective demagnetizing field: 100, 800 mT
damping: 0.020
bar length, width: 1 mm, 10 um
RESULTS
gyromagnetic ratio: 1.7609e+11 rad/(s T)
even torkance: 8.228e-11 C/m
odd torkance: 4.114e-11 C/m
second-law limit of odd torkance: 1.764e-09 C/m
even-torque field at 1e7 A/cm2 in Pt: 1.65 mT
sheet conductance: 13.70 mS
resonance frequency: 8.407 GHz
angular frequency: 5.2826e+10 rad/s
in-plane, out-of-plane angle: 1.000, 0.3333 degree
dc sheet current, formula: 4.4132e-04 A/m
dc sheet current, nonlinear orbit: 4.4129e-04 A/m
dc from odd part / dc from even part: 1.6e-11
ac sheet current amplitude, formula: 4.5585e-02 A/m
ac sheet current amplitude, orbit: 4.5578e-02 A/m
ac / dc ratio: 103.3
short-circuit dc current of bar: 4.41 nA
open-circuit field: 3.2213e-02 V/m
open-circuit voltage of bar: 32.21 uV
NEGLECTED EFFECTS (rough inputs)
frequency x relaxation time (0.1 ps): 5.3e-03
finite-angle change of dc current: -7.9e-05
Oersted / odd torkance: 0.38
back-action damping / damping: 2.7e-03
magnetoresistance ratio, stray rf field: 1e-03, 100 V/m
rectified / pumped dc field: 0.027
absorbed power: 107.3 W/m2
heat conductivity, Nernst coefficient: 20 W/(m K), 1 uV/K
Nernst / pumped dc field: 1.7e-04
thermal angle of bar at 300 K: 2.6e-03 degree
success
```
